**Omini-Sparavigna iteration against preconditioned conjugate gradients for the phonon Boltzmann equation**

The linearized equation is $Af=b$ with $\kappa=k_BT^2\,b\cdot f/V$, where $A$ is the collision matrix, $D$ the diagonal out-scattering, $\lambda$ the eigenvalues of $D^{-1/2}AD^{-1/2}$, $\mu=1-\lambda$, and $\rho=\max|\mu|$ within a parity sector under $q\to-q$. For a chain with a linear acoustic and a flat optical branch, the program asserts that a finite-difference Jacobian of the nonlinear collision term reproduces $A$ and $D$, that the mode-by-mode Omini-Sparavigna update is the Jacobi step, that the infinite-length spectrum matches its closed form, and that the iterates follow the spectral formula for $\kappa_k$. It further asserts that the projected iteration converges or diverges according to $\rho_{\rm odd}$, that an even seed grows as $\rho_{\rm even}$, and that mixing with factor 0.6 converges. For conjugate gradients preconditioned by $D$ it asserts Krylov optimality, monotonic growth of the variational $\kappa$, the Chebyshev bound, three-step termination for a consistent singular system and breakdown for an inconsistent one. The output shows critical boundary lengths of 44.03 nm (odd) and 30.17 nm (even), divergence at 200 nm with $\rho_{\rm odd}=1.387$ while conjugate gradients need 31 steps, and a $\kappa$ proportional to the boundary length $L$. For a cubic diatomic chain with 101 wavevectors and Gaussian smearing of width 0.02, all $\lambda$ stay below 2 and the iteration converges, slowly at the largest $L$ where $\rho_{\rm odd}=0.976$, against 35 conjugate-gradient steps. This convergence is an artefact of the smearing, not a property of the chain: off-resonant processes admitted by the Gaussian supply about 91% of the intrinsic $D$ of the median mode. With only the resonant channel, acoustic + acoustic → optical, the largest odd $\lambda$ reaches 2.73 at the same $L$, so the iteration diverges.

## Check in Python

```python
# Linearized phonon Boltzmann equation A f = b, kappa = kB T^2 b.f / V.
# A: collision matrix, D: diagonal out-scattering, B = D - A, lam: eigenvalues of
# D^-1/2 A D^-1/2, mu = 1 - lam, rho = max|mu| in a parity sector (q -> -q).
# Under test: the Omini-Sparavigna (OS) update is Jacobi iteration where D is the
# diagonal of A, as in model 1; it converges iff
# rho < 1 on the odd sector excited by b; 0 <= lam <= 3; mixing below 2/3 converges;
# D-preconditioned conjugate gradients (PCG) converge if b is in the range of A.
# Model 1: linear acoustic + flat optical chain, exact resonances, boundary length L.
# Model 2: cubic diatomic chain with Gaussian smearing (dimensionless); its spectrum
# depends on the smearing width and the mesh.
import numpy as np
from scipy.constants import hbar, k as kB
from scipy.optimize import brentq
rng = np.random.default_rng(1)

def assemble(n, i1, i2, i3, P):
    A = np.zeros((n, n))
    slots = [(i1, 1.0), (i2, 1.0), (i3, -1.0)]
    for a, sa in slots:
        for c, sc in slots:
            np.add.at(A, (a, c), sa*sc*P)
    return A, sum(np.bincount(a, P, n) for a, _ in slots)

def sector(A, D, mirror, sign):
    cols = [i for i in range(len(D)) if i < mirror[i]]
    Q = np.zeros((len(D), len(cols)))
    for c, i in enumerate(cols):
        Q[i, c], Q[mirror[i], c] = 2**-0.5, sign*2**-0.5
    SQ = Q/np.sqrt(D)[:, None]
    lam, U = np.linalg.eigh(SQ.T @ A @ SQ)
    return lam, SQ @ U

def direct(A, D, b):
    s = D**-0.5
    return s*np.linalg.solve(s[:, None]*A*s[None, :], s*b)

def pcg(A, D, b, maxit=2000, tol=1e-12):
    f = np.zeros_like(b); r = b.copy(); z = r/D; p = z.copy()
    rz = rz0 = r @ z; hist = [f.copy()]
    for _ in range(maxit):
        Ap = A @ p
        if p @ Ap < 1e-10*(p @ (D*p)):
            return hist, True
        al = rz/(p @ Ap); f = f + al*p; r = r - al*Ap; z = r/D
        hist.append(f.copy()); new = r @ z
        if new < tol**2*rz0:
            break
        p = z + new/rz*p; rz = new
    return hist, False

def growth(A, D, d, mirror, sign, steps=4000):
    B = np.diag(D) - A
    for _ in range(steps):
        d = d/np.sqrt(d @ (D*d))
        d = B @ d/D
        d = 0.5*(d + sign*d[mirror])
    return np.sqrt(d @ (D*d))

def aerr(A, f, g):
    e = g - f
    return np.sqrt(abs(e @ A @ e)/(f @ A @ f))

# ---------------- model 1 ----------------
M = 40; N = 2*M + 1; S = M + 1
a0, cs, area, T, W0, eta = 0.4e-9, 5000.0, 0.1e-18, 300.0, 0.02e12, 4.0
w1 = 2*np.pi*cs/(N*a0)
ac = [m for m in range(-M, M + 1) if m != 0]
ev = [(x, y, (x + y + M) % N - M) for x in ac for y in ac if x < y and abs(x) + abs(y) == S]
modes = [('a', m) for m in ac] + [('o', m) for m in sorted({e[2] for e in ev})]
ix = {md: i for i, md in enumerate(modes)}; n = len(modes)
mir = np.array([ix[(t, -m)] for t, m in modes])
i1 = np.array([ix[('a', e[0])] for e in ev]); i2 = np.array([ix[('a', e[1])] for e in ev])
i3 = np.array([ix[('o', e[2])] for e in ev])
W = np.array([W0*4*abs(x*y)/S**2*(eta if x + y == z else 1.0) for x, y, z in ev])
om = np.array([w1*(abs(m) if t == 'a' else S) for t, m in modes])
vel = np.array([cs*np.sign(m) if t == 'a' else 0.0 for t, m in modes])
nb = 1/np.expm1(hbar*om/(kB*T)); nn = nb*(nb + 1)
P = W*nb[i1]*nb[i2]*(nb[i3] + 1)
A0, D0 = assemble(n, i1, i2, i3, P)
b = vel*hbar*om*nn/(kB*T**2); pref = kB*T**2/(N*a0*area)

def system(L):
    beta = nn*abs(vel)/L
    return A0 + np.diag(beta), D0 + beta

def collision(occ, L):
    net = W*(occ[i1]*occ[i2]*(occ[i3] + 1) - (occ[i1] + 1)*(occ[i2] + 1)*occ[i3])
    c = np.bincount(i3, net, n) - np.bincount(i1, net, n) - np.bincount(i2, net, n)
    return c - (occ - nb)*abs(vel)/L

def os_step(f, D):
    gain = (np.bincount(i1, P*(f[i3] - f[i2]), n) + np.bincount(i2, P*(f[i3] - f[i1]), n)
            + np.bincount(i3, P*(f[i1] + f[i2]), n))
    return (b + gain)/D

def run_os(L, steps, project=True, seed=0.0, mix=1.0):
    A, D = system(L); fx = direct(A, D, b)
    g = rng.normal(size=n); f = b/D
    f = f + seed*np.linalg.norm(f)*(g + g[mir])
    errs, kap = [aerr(A, fx, f)], [pref*b @ f]
    for _ in range(steps):
        f = (1 - mix)*f + mix*os_step(f, D)
        if project:
            f = 0.5*(f - f[mir])
        errs.append(aerr(A, fx, f)); kap.append(pref*b @ f)
        if errs[-1] > 1e12:
            break
    return np.array(errs), np.array(kap)

print(f"model 1: N = {N} cells, M = {M}, S = {S}, {n} active modes, {len(ev)} processes")
print(f"a = {a0*1e9:.1f} nm, c_s = {cs:.0f} m/s, area = {area*1e18:.1f} nm^2, T = {T:.0f} K")
print(f"W0 = {W0*1e-12:.2f} 1/ps, eta = {eta:.0f} (dimensionless)")
print(f"omega0/2pi = {S*w1/2/np.pi*1e-12:.4f} THz, hbar omega0/kBT = {hbar*S*w1/(kB*T):.4f}")

# finite-difference Jacobian of the nonlinear collision term against A and D
L = 40e-9; A, D = system(L); eps = 1e-4
assert abs(collision(nb, L)).max() < 1e-10*P.max()
Afd = np.array([-(collision(nb + eps*nn*e, L) - collision(nb - eps*nn*e, L))/(2*eps)
                for e in np.eye(n)]).T
sc = np.sqrt(np.outer(D, D))
assert abs((Afd - A)/sc).max() < 1e-7 and abs((Afd - Afd.T)/sc).max() < 1e-7
assert abs(np.diag(Afd)/D - 1).max() < 1e-7
assert abs((Afd - Afd[np.ix_(mir, mir)])/sc).max() < 1e-7
g = rng.normal(size=n)*np.linalg.norm(b/D)
assert np.linalg.norm(os_step(g, D) - g - (b - Afd @ g)/np.diag(Afd)) < 1e-6*np.linalg.norm(g)
assert abs(A0 @ om).max() < 1e-10*(D0*om).max()
print(f"max scaled |A_finite_difference - A| = {abs((Afd - A)/sc).max():.1e} (dimensionless)")

# infinite sample: closed-form spectrum, saturation of the bound, singular PCG
lo, _ = sector(A0, D0, mir, -1); le, _ = sector(A0, D0, mir, 1)
closed = np.sort([0.0]*(M//2 + 1) + [2/(1 + eta)]*(M//2 - 1) + [1 + 2/(1 + eta)]
                 + [1 + 2*eta/(1 + eta)]*(M//2))
assert abs(lo - closed).max() < 1e-10
assert abs(le.max() - 3) < 1e-10 and abs(le.min()) < 1e-10
print("L = inf: distinct odd lam =", np.unique(np.round(abs(lo), 8)), "(dimensionless)")
print(f"L = inf: odd dimension {len(lo)}, even lam range {abs(le.min()):.4f} to {le.max():.4f}")
y = rng.normal(size=n); y = y - y[mir]
h, broke = pcg(A0, D0, A0 @ y, tol=1e-10)
assert not broke and len(h) - 1 == 3
h2, broke2 = pcg(A0, D0, b)
assert broke2 and len(h2) - 1 == 3
print(f"L = inf: PCG steps, consistent b: {len(h)-1}; physical b breaks down at direction {len(h2)}")
ratio = (b @ direct(*system(1.0), b))/(b @ direct(*system(0.1), b))
assert abs(ratio/10 - 1) < 1e-2
print(f"kappa(L = 1 m)/kappa(L = 0.1 m) = {ratio:.4f} (dimensionless)")

# critical lengths
Lc = brentq(lambda x: sector(*system(x*1e-9), mir, -1)[0].max() - 2, 25, 200)*1e-9
Le = brentq(lambda x: sector(*system(x*1e-9), mir, 1)[0].max() - 2, 10, Lc*1e9)*1e-9
mid = [k for k, e in enumerate(ev) if e[:2] == (M//2, M//2 + 1)][0]
nmean = 0.5*(nn[i1[mid]] + nn[i2[mid]]); Lest = cs*nmean/((2*eta - 2)*P[mid])
assert abs(Lest/Lc - 1) < 0.01
assert run_os(0.9*Lc, 1500)[0][-1] < 1e-6 and run_os(1.1*Lc, 1500)[0][-1] > 1e3
print(f"middle pair: P_U = {P[mid]*1e-12:.5f} 1/ps, mean n(n+1) = {nmean:.4f}")
print(f"L_c odd = {Lc*1e9:.3f} nm, estimate = {Lest*1e9:.3f} nm, L_c even = {Le*1e9:.3f} nm")

for L in (20e-9, 40e-9, 200e-9):
    A, D = system(L); fx = direct(A, D, b); kx = pref*b @ fx
    lam, V = sector(A, D, mir, -1); mu = 1 - lam; w = (V.T @ b)**2
    lev, _ = sector(A, D, mir, 1)
    rho, rhoe = abs(mu).max(), abs(1 - lev).max()
    wtop = w[np.argmax(abs(mu))]/w.sum()
    assert lam.min() > 0 and max(lam.max(), lev.max()) < 3 and wtop > 1e-10
    errs, kap = run_os(L, 1500)
    for k in range(31):
        terms = pref*w*(1 - mu**(k + 1))/(1 - mu)
        assert abs(kap[k] - terms.sum()) < 1e-9*abs(terms).sum()
    gr = growth(A, D, b/D, mir, -1)
    assert abs(gr/rho - 1) < 0.01
    assert (errs[-1] < 1e-6) if rho < 1 else (errs[-1] > 1e6)
    g = rng.normal(size=n)
    assert abs(growth(A, D, g + g[mir], mir, 1)/rhoe - 1) < 0.01
    eseed = run_os(L, 1500, project=False, seed=1e-12)[0][-1]
    assert (eseed < 1e-6) if max(rho, rhoe) < 1 else (eseed > 1e3)
    emix = run_os(L, 3000, project=False, seed=1e-12, mix=0.6)[0]
    assert emix[-1] < 1e-6
    hist, broke = pcg(A, D, b)
    ecg = np.array([aerr(A, fx, f) for f in hist])
    var = np.array([pref*(2*b @ f - f @ A @ f) for f in hist])
    cond = lam.max()/lam.min(); fac = (cond**0.5 - 1)/(cond**0.5 + 1)
    assert not broke and ecg[-1] < 1e-9 and len(hist) - 1 <= len(lam)
    assert np.all(np.diff(var) > -1e-12*kx) and var.max() < kx*(1 + 1e-12)
    assert np.all(ecg <= 2*fac**np.arange(len(ecg)) + 1e-10)
    kk = min(len(ecg) - 1, len(errs))
    assert np.all(ecg[1:kk + 1] <= errs[:kk] + 1e-10)
    s = D**-0.5; At = s[:, None]*A*s[None, :]; K = [s*b]
    for k in range(1, 6):
        Qk = np.linalg.qr(np.array(K).T)[0]
        best = s*(Qk @ np.linalg.solve(Qk.T @ At @ Qk, Qk.T @ (s*b)))
        assert np.linalg.norm(best - hist[k]) < 1e-7*np.linalg.norm(best)
        assert abs(pref*b @ hist[k] - var[k]) < 1e-8*kx
        K.append(At @ K[-1])
    first = lambda e: int(np.argmax(e < 1e-6)) if e.min() < 1e-6 else "never"
    print(f"--- L = {L*1e9:.0f} nm: kappa = {kx:.4f}, single-mode kappa = {kap[0]:.4f} W/(m K)")
    print(f"odd mu from {mu.min():.4f} to {mu.max():.4f}, rho_odd = {rho:.4f}, rho_even = {rhoe:.4f}")
    print(f"measured OS growth factor = {gr:.4f}, weight share of leading mode = {wtop:.2e}")
    print("OS kappa at k = 1,2,10,20,40:", " ".join(f"{kap[k]:.5g}" for k in (1, 2, 10, 20, 40)), "W/(m K)")
    print("PCG kappa at k = 1,2,3,5,8:", " ".join(f"{var[k]:.5f}" for k in (1, 2, 3, 5, 8)), "W/(m K)")
    print(f"condition number = {cond:.3f}, Chebyshev factor = {fac:.4f}")
    print(f"steps to A-norm error 1e-6: OS {first(errs)}, mixing 0.6 {first(emix)}, PCG {first(ecg)}")
    print(f"OS without parity, even seed 1e-12: final relative error = {eseed:.1e}")
    if L == 20e-9:
        assert max(rho, rhoe) < 1
    elif L == 40e-9:
        assert rho < 1 < rhoe
    else:
        assert mu.min() < -1

# ---------------- model 2: units K = light mass = cell length = hbar = 1 ----------------
Nq, m1, m2, Tc, sig = 101, 1.0, 2.0, 1.0, 0.02
H = Nq//2; mq = np.arange(-H, H + 1); q = 2*np.pi*mq/Nq
dyn = np.zeros((Nq, 2, 2), complex)
dyn[:, 0, 0], dyn[:, 1, 1] = 2/m1, 2/m2
dyn[:, 0, 1] = -(1 + np.exp(-1j*q))/np.sqrt(m1*m2); dyn[:, 1, 0] = dyn[:, 0, 1].conj()
w2, evec = np.linalg.eigh(dyn)
uA, uB = evec[:, 0, :]/np.sqrt(m1), evec[:, 1, :]/np.sqrt(m2)
keep = np.ones(2*Nq, bool); keep[2*H] = False
new = np.where(keep, np.cumsum(keep) - 1, -1)
s1 = (uB - uA).ravel()[keep]; s2 = (np.exp(1j*q)[:, None]*uA - uB).ravel()[keep]
wc = np.sqrt(w2.ravel()[keep]); mm = np.repeat(mq, 2)[keep]; br = np.tile([0, 1], Nq)[keep]
qq = 2*np.pi*mm/Nq; g0 = 1/m1 + 1/m2
root = np.sqrt(g0**2 - 4*np.sin(qq/2)**2/(m1*m2))
assert abs(wc**2 - (g0 + (2*br - 1)*root)).max() < 1e-12
vc = (1 - 2*br)*np.sin(qq)/(m1*m2*root)/(2*wc)
nc = len(wc); mirc = new[2*(H - mm) + br]
j1, j2, b3 = [x.ravel() for x in np.meshgrid(np.arange(nc), np.arange(nc), [0, 1], indexing='ij')]
j3 = new[2*((mm[j1] + mm[j2] + H) % Nq) + b3]
ok = j3 >= 0; j1, j2, j3 = j1[ok], j2[ok], j3[ok]
vert = s1[j1]*s1[j2]*s1[j3].conj() + s2[j1]*s2[j2]*s2[j3].conj()
sh = np.sinh(wc/(2*Tc))
Pc = (0.5*abs(vert)**2/(wc[j1]*wc[j2]*wc[j3])/(8*sh[j1]*sh[j2]*sh[j3])
      * np.exp(-0.5*((wc[j1] + wc[j2] - wc[j3])/sig)**2))
Ac, Dc = assemble(nc, j1, j2, j3, Pc)
nnc = 1/(4*sh**2); bc = vc*wc*nnc; ell = np.median(abs(vc)*nnc/Dc)
print(f"model 2 (dimensionless): Nq = {Nq}, mass ratio = {m2/m1:.0f}, kBT = {Tc:.1f}, sigma = {sig}")
for x in (0.1, 1.0, 10.0, 100.0):
    beta = nnc*abs(vc)/(x*ell); A, D = Ac + np.diag(beta), Dc + beta
    s = D**-0.5; At = s[:, None]*A*s[None, :]
    assert abs(At - At[np.ix_(mirc, mirc)]).max() < 1e-9
    full = np.linalg.eigvalsh(At)
    assert full.min() > -1e-10 and full.max() < 3 + 1e-10
    lam, _ = sector(A, D, mirc, -1); rho = abs(1 - lam).max()
    gr = growth(A, D, bc/D, mirc, -1)
    assert abs(gr/rho - 1) < 0.02
    fx = direct(A, D, bc); hist, broke = pcg(A, D, bc)
    ecg = np.array([aerr(A, fx, f) for f in hist])
    assert not broke and ecg[-1] < 1e-6
    print(f"L/median mfp = {x:g}: odd lam {lam.min():.4f} to {lam.max():.4f}, full max {full.max():.4f}")
    print(f"   rho_odd = {rho:.4f}, OS growth = {gr:.4f}, PCG steps to 1e-6 = {int(np.argmax(ecg < 1e-6))},"
          f" kappa/single-mode = {(bc @ fx)/(bc @ (bc/D)):.4f}")
print("all assertions hold")
```

Printed output:

```
model 1: N = 81 cells, M = 40, S = 41, 122 active modes, 80 processes
a = 0.4 nm, c_s = 5000 m/s, area = 0.1 nm^2, T = 300 K
W0 = 0.02 1/ps, eta = 4 (dimensionless)
omega0/2pi = 6.3272 THz, hbar omega0/kBT = 1.0122
max scaled |A_finite_difference - A| = 1.8e-12 (dimensionless)
L = inf: distinct odd lam = [0.  0.4 1.4 2.6] (dimensionless)
L = inf: odd dimension 61, even lam range 0.0000 to 3.0000
L = inf: PCG steps, consistent b: 3; physical b breaks down at direction 4
kappa(L = 1 m)/kappa(L = 0.1 m) = 10.0000 (dimensionless)
middle pair: P_U = 0.07239 1/ps, mean n(n+1) = 3.8290
L_c odd = 44.031 nm, estimate = 44.079 nm, L_c even = 30.174 nm
--- L = 20 nm: kappa = 33.1597, single-mode kappa = 24.0437 W/(m K)
odd mu from -0.7505 to 0.7170, rho_odd = 0.7505, rho_even = 0.8522
measured OS growth factor = 0.7505, weight share of leading mode = 8.44e-04
OS kappa at k = 1,2,10,20,40: 26.608 29.675 32.956 33.153 33.16 W/(m K)
PCG kappa at k = 1,2,3,5,8: 26.91428 31.13693 32.63446 33.15683 33.15970 W/(m K)
condition number = 6.185, Chebyshev factor = 0.4264
steps to A-norm error 1e-6: OS 40, mixing 0.6 69, PCG 14
OS without parity, even seed 1e-12: final relative error = 3.4e-16
--- L = 40 nm: kappa = 66.3194, single-mode kappa = 40.2301 W/(m K)
odd mu from -0.9696 to 0.8141, rho_odd = 0.9696, rho_even = 1.1063
measured OS growth factor = 0.9696, weight share of leading mode = 1.12e-07
OS kappa at k = 1,2,10,20,40: 46.625 53.185 64.139 66.048 66.316 W/(m K)
PCG kappa at k = 1,2,3,5,8: 47.83334 58.71329 62.81186 66.29278 66.31907 W/(m K)
condition number = 10.594, Chebyshev factor = 0.5300
steps to A-norm error 1e-6: OS 206, mixing 0.6 111, PCG 17
OS without parity, even seed 1e-12: final relative error = 1.1e+12
--- L = 200 nm: kappa = 331.5970, single-mode kappa = 112.9270 W/(m K)
odd mu from -1.3869 to 0.9459, rho_odd = 1.3869, rho_even = 1.6309
measured OS growth factor = 1.3869, weight share of leading mode = 5.47e-06
OS kappa at k = 1,2,10,20,40: 139.04 171.84 261.89 438.66 47420 W/(m K)
PCG kappa at k = 1,2,3,5,8: 146.88938 214.42601 244.40006 297.60486 330.12604 W/(m K)
condition number = 44.095, Chebyshev factor = 0.7382
steps to A-norm error 1e-6: OS never, mixing 0.6 404, PCG 31
OS without parity, even seed 1e-12: final relative error = 1.1e+12
model 2 (dimensionless): Nq = 101, mass ratio = 2, kBT = 1.0, sigma = 0.02
L/median mfp = 0.1: odd lam 0.6120 to 1.3602, full max 1.5772
   rho_odd = 0.3880, OS growth = 0.3880, PCG steps to 1e-6 = 7, kappa/single-mode = 1.0513
L/median mfp = 1: odd lam 0.2177 to 1.6741, full max 1.7626
   rho_odd = 0.7823, OS growth = 0.7823, PCG steps to 1e-6 = 14, kappa/single-mode = 1.3810
L/median mfp = 10: odd lam 0.0648 to 1.7762, full max 1.8130
   rho_odd = 0.9352, OS growth = 0.9352, PCG steps to 1e-6 = 26, kappa/single-mode = 2.9671
L/median mfp = 100: odd lam 0.0241 to 1.7916, full max 1.8208
   rho_odd = 0.9759, OS growth = 0.9759, PCG steps to 1e-6 = 35, kappa/single-mode = 8.9616
all assertions hold
```
